# Free Evaporation Flux of a Classical Einstein Solid: test program

```python
"""
Free evaporation flux of a classical Einstein solid with unit sticking, for a
surface that keeps its equilibrium state, adatom density included, in vacuum:
    J = m w^3 exp(-phi/kT) / (4 pi^2 kT)
m: atomic mass, w: angular vibration frequency, phi: binding energy per atom
from the potential minimum, kT: thermal energy. The equilibrium vapour has
number density n = (m w^2/(2 pi kT))^(3/2) exp(-phi/kT).
Tests use round reduced units; the example is a rough model of solid silver.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.special import gammaln

pi = np.pi


def flux_formula(m, w, phi, kT):
    return m * w**3 * np.exp(-phi / kT) / (4 * pi**2 * kT)


def density_formula(m, w, phi, kT):
    return (m * w**2 / (2 * pi * kT))**1.5 * np.exp(-phi / kT)


def oscillator_sum(x):
    """Sum over levels of one oscillator, x = hbar w / kT."""
    levels = np.arange(int(45 / x) + 2)
    return np.exp(-x * (levels + 0.5)).sum()


def box_sum(m, kT, hbar, length):
    """Sum over levels of one particle in a one-dimensional box."""
    a = (pi * hbar / length)**2 / (2 * m * kT)
    levels = np.arange(1, int(np.sqrt(40 / a)) + 2, dtype=float)
    return np.exp(-a * levels**2).sum()


# ---------- reduced-unit tests ----------
m, w, phi, kT = 1.7, 1.3, 3.1, 0.7
box_length = 20000.0
n_formula = density_formula(m, w, phi, kT)
J_formula = flux_formula(m, w, phi, kT)

# Vapour density from quantum level sums approaches the classical formula.
errors = []
for hbar in (0.05, 0.025):
    z_solid = oscillator_sum(hbar * w / kT)**3 * np.exp(phi / kT)
    z_gas_per_volume = (box_sum(m, kT, hbar, box_length) / box_length)**3
    errors.append(z_gas_per_volume / z_solid / n_formula - 1)
assert abs(errors[1]) < 5e-4
assert 3.8 < errors[0] / errors[1] < 4.2

# Chemical potentials: gas by adding one atom, solid from its level sum.
wavelength = 2 * pi * hbar / np.sqrt(2 * pi * m * kT)
atoms = 100000
volume_large = atoms / n_formula


def gas_free_energy(number):
    return -kT * (number * np.log(z_gas_per_volume * volume_large)
                  - gammaln(number + 1))


mu_gas = gas_free_energy(atoms + 1) - gas_free_energy(atoms)
mu_solid = -kT * np.log(z_solid)
assert abs(mu_gas - kT * np.log(n_formula * wavelength**3)) < 1e-4
assert abs(mu_solid - (-phi + 3 * kT * np.log(hbar * w / kT))) < 5e-4

# Canonical distribution of the number of vapour atoms in a closed vessel.
volume, total = 3000.0, 150
k = np.arange(total + 1)
log_weight = (k * np.log(z_gas_per_volume * volume) - gammaln(k + 1)
              + (total - k) * np.log(z_solid))
canonical = np.exp(log_weight - log_weight.max())
canonical /= canonical.sum()
mean_canonical = (k * canonical).sum()
assert abs(mean_canonical / (n_formula * volume) - 1) < 5e-4

# Flux and its kinetic energy from the Maxwell velocity distribution.
norm = quad(lambda v: np.exp(-m * v * v / (2 * kT)), -np.inf, np.inf)[0]
first = quad(lambda v: v * np.exp(-m * v * v / (2 * kT)), 0, np.inf)[0]
third = quad(lambda v: v**3 * np.exp(-m * v * v / (2 * kT)), 0, np.inf)[0]
second = quad(lambda v: v**2 * np.exp(-m * v * v / (2 * kT)),
              -np.inf, np.inf)[0]
arrival_speed = first / norm
assert abs(n_formula * arrival_speed / J_formula - 1) < 1e-8
assert abs(n_formula * kT / np.sqrt(2 * pi * m * kT) / J_formula - 1) < 1e-8
flux_energy = 0.5 * m * (third / first + 2 * second / norm)
assert abs(flux_energy / (2 * kT) - 1) < 1e-8


# Stationary state of random emission and capture at a surface of area 1.
def stationary(emission, sticking):
    size = total + 1
    rates = np.zeros((size, size))
    for j in range(size):
        if j < total:
            rates[j + 1, j] += emission
            rates[j, j] -= emission
        loss = sticking * arrival_speed * j / volume
        if j > 0:
            rates[j - 1, j] += loss
            rates[j, j] -= loss
    rates[-1, :] = 1.0
    right = np.zeros(size)
    right[-1] = 1.0
    return np.linalg.solve(rates, right)


assert np.max(np.abs(stationary(J_formula, 1.0) - canonical)) < 1e-3
assert np.max(np.abs(stationary(0.4 * J_formula, 0.4) - canonical)) < 1e-3
# Full emission with half sticking would contradict equilibrium.
wrong_mean = (k * stationary(J_formula, 0.5)).sum()
assert abs(wrong_mean / mean_canonical - 2) < 5e-3

# Attempt-frequency reading, with the thermal vibration area by quadrature.
width = quad(lambda x: np.exp(-m * w**2 * x * x / (2 * kT)),
             -np.inf, np.inf)[0]
assert abs(w / (2 * pi) * np.exp(-phi / kT) / width**2 / J_formula - 1) < 1e-8

# Temperature slopes compared with the energy balance.
beta, step = 1 / kT, 1e-4


def log_flux(b):
    return np.log(flux_formula(m, w, phi, 1 / b))


def log_pressure(b):
    return np.log(density_formula(m, w, phi, 1 / b) / b)


slope_J = -(log_flux(beta + step) - log_flux(beta - step)) / (2 * step)
slope_p = -(log_pressure(beta + step) - log_pressure(beta - step)) / (2 * step)
assert abs(slope_J - (phi + flux_energy - 3 * kT)) < 1e-6
assert abs(slope_p - (phi + 2.5 * kT - 3 * kT)) < 1e-6

# ---------- example: rough model of a solid silver source ----------
eV, kB = const.e, const.k
T = 1200.0
mass_u, phi_eV, quantum_meV, solid_cm3 = 108.0, 3.0, 14.0, 6.0e22
mass = mass_u * const.atomic_mass
omega = quantum_meV * 1e-3 * eV / const.hbar
thermal = kB * T
thermal_eV = thermal / eV
solid_density = solid_cm3 * 1e6
n = density_formula(mass, omega, phi_eV * eV, thermal)
J = flux_formula(mass, omega, phi_eV * eV, thermal)
pressure = n * thermal
lam = const.h / np.sqrt(2 * pi * mass * thermal)
thermal_area = 2 * pi * thermal / (mass * omega**2)
site_area = solid_density**(-2 / 3)
prefactor = omega / (2 * pi) * site_area / thermal_area
rate_per_site = J * site_area
assert abs(prefactor * np.exp(-phi_eV / thermal_eV) / rate_per_site - 1) < 1e-9

# Quantum vibration.
x = quantum_meV * 1e-3 / thermal_eV
quantum_factor = (1 / (x * oscillator_sum(x)))**3
assert abs((quantum_factor - 1) / (x**2 / 8) - 1) < 0.02

# Thermal expansion: minimum over volume strain of elastic energy plus
# vibrational free energy, with frequency proportional to (1+strain)^(-gamma).
gamma, expansion = 2.4, 6e-5
stiffness_eV = 3 * kB / eV * gamma / expansion
minimum = minimize_scalar(
    lambda s: stiffness_eV * s**2 / (2 * thermal_eV)
    - 3 * gamma * np.log1p(s), bounds=(0, 0.3), method="bounded",
    options={"xatol": 1e-10})
expansion_factor = np.exp(minimum.fun)
assert abs(expansion_factor / np.exp(-1.5 * gamma * expansion * T) - 1) < 0.05

# Free-atom electronic weight 2 (one unpaired spin), solid weight 1.
g_atom, g_dimer = 2, 1
n_atoms = g_atom * n

# Dimers: pair integral over a harmonic bond well.
bond_nm, bond_eV, spring = 0.25, 1.7, 120.0
r0 = bond_nm * 1e-9
sigma = np.sqrt(thermal / spring)
well = quad(lambda u: 4 * pi * (r0 + sigma * u)**2 * np.exp(-u * u / 2),
            -10, 10)[0] * sigma
assert abs(well / (4 * pi * r0**2 * sigma * np.sqrt(2 * pi)) - 1) < 0.01
pair_integral = well * np.exp(bond_eV / thermal_eV)
dimer_ratio = n_atoms * g_dimer / g_atom**2 * pair_integral / 2

# Collisions (order of magnitude) and evaporative cooling.
diameter_nm = 0.4
free_path = 1 / (n_atoms * pi * (diameter_nm * 1e-9)**2)
conductivity = 4.0
cooling = g_atom * J * (phi_eV * eV - thermal) * 1e-4
gradient = cooling / conductivity
phi_shift = 0.05
shift_factor = np.exp(phi_shift / thermal_eV)

print("REDUCED-UNIT TESTS")
print(f"density error, hbar=0.05: {errors[0]:.3e}")
print(f"density error, hbar=0.025: {errors[1]:.3e}")
print(f"mean vapour atoms, canonical sum: {mean_canonical:.3f}")
print(f"mean vapour atoms, formula: {n_formula * volume:.3f}")
print(f"mean if full emission, half sticking: {wrong_mean:.3f}")
print("EXAMPLE INPUTS (rough, solid silver)")
print(f"temperature: {T:.0f} K")
print(f"atomic mass: {mass_u:.0f} u")
print(f"binding energy phi: {phi_eV:.2f} eV")
print(f"vibration quantum: {quantum_meV:.1f} meV")
print(f"solid atomic density: {solid_cm3:.1e} cm^-3")
print("EXAMPLE RESULTS (equal electronic weights)")
print(f"kT: {thermal_eV:.5f} eV")
print(f"omega: {omega:.4e} rad/s")
print(f"phi/kT: {phi_eV / thermal_eV:.3f}")
print(f"exp(-phi/kT): {np.exp(-phi_eV / thermal_eV):.4e}")
print(f"vapour density: {n * 1e-6:.4e} cm^-3")
print(f"vapour pressure: {pressure / const.torr:.4e} Torr")
print(f"vapour pressure: {pressure:.4e} Pa")
print(f"flux J: {J * 1e-4:.4e} cm^-2 s^-1")
print(f"recession rate: {J / solid_density * 1e9:.3f} nm/s")
print(f"thermal vibration area: {thermal_area * 1e18:.4e} nm^2")
print(f"area per site: {site_area * 1e18:.4e} nm^2")
print(f"rate prefactor per site: {prefactor:.3e} s^-1")
print(f"emission rate per site: {rate_per_site:.3f} s^-1")
print(f"latent heat phi-kT/2: {phi_eV - thermal_eV / 2:.4f} eV")
print(f"flux slope energy phi-kT: {phi_eV - thermal_eV:.4f} eV")
print("TABLE: T (K), p (Torr), J (cm^-2 s^-1), recession (nm/s)")
for temp in (1000.0, 1100.0, 1200.0):
    e = kB * temp
    flux = flux_formula(mass, omega, phi_eV * eV, e)
    p_torr = density_formula(mass, omega, phi_eV * eV, e) * e / const.torr
    print(f"{temp:.0f}  {p_torr:.3e}  {flux * 1e-4:.3e}  "
          f"{flux / solid_density * 1e9:.4f}")
print("NEGLECTED EFFECTS at the example temperature")
print(f"electronic weight factor on J: {g_atom:d}")
print(f"rough Grueneisen parameter: {gamma:.1f}")
print(f"rough volume expansivity: {expansion:.1e} K^-1")
print(f"volume strain: {minimum.x:.4f}; factor on J: {expansion_factor:.3f}")
print(f"hbar omega/kT: {x:.4f}; quantum factor on J: {quantum_factor:.5f}")
print(f"weight x expansion x quantum factor: "
      f"{g_atom * expansion_factor * quantum_factor:.3f}")
print(f"solid volume term p v/kT: {n / solid_density:.2e}")
print(f"vapour degeneracy n lambda^3: {n * lam**3:.2e}")
print(f"rough dimer: {bond_nm:.2f} nm, {bond_eV:.1f} eV, {spring:.0f} N/m")
print(f"dimer/atom density ratio: {dimer_ratio:.2e}")
print(f"rough collision diameter: {diameter_nm:.1f} nm")
print(f"free path, order of magnitude: {free_path * 100:.1f} cm")
print(f"evaporative cooling (weight 2): {cooling:.4f} W/cm^2")
print(f"rough heat conductivity: {conductivity:.1f} W/(cm K)")
print(f"temperature gradient from evaporation alone: {gradient:.4f} K/cm")
print(f"factor on J if phi is {phi_shift:.2f} eV lower: {shift_factor:.3f}")
print("all tests passed")
```

Output:

```
REDUCED-UNIT TESTS
density error, hbar=0.05: 1.070e-03
density error, hbar=0.025: 2.652e-04
mean vapour atoms, canonical sum: 18.902
mean vapour atoms, formula: 18.897
mean if full emission, half sticking: 37.795
EXAMPLE INPUTS (rough, solid silver)
temperature: 1200 K
atomic mass: 108 u
binding energy phi: 3.00 eV
vibration quantum: 14.0 meV
solid atomic density: 6.0e+22 cm^-3
EXAMPLE RESULTS (equal electronic weights)
kT: 0.10341 eV
omega: 2.1270e+13 rad/s
phi/kT: 29.011
exp(-phi/kT): 2.5151e-13
vapour density: 5.4725e+12 cm^-3
vapour pressure: 6.8006e-04 Torr
vapour pressure: 9.0667e-02 Pa
flux J: 6.6357e+16 cm^-2 s^-1
recession rate: 11.060 nm/s
thermal vibration area: 1.2831e-03 nm^2
area per site: 6.5248e-02 nm^2
rate prefactor per site: 1.721e+14 s^-1
emission rate per site: 43.297 s^-1
latent heat phi-kT/2: 2.9483 eV
flux slope energy phi-kT: 2.8966 eV
TABLE: T (K), p (Torr), J (cm^-2 s^-1), recession (nm/s)
1000  2.250e-06  2.405e+14  0.0401
1100  5.082e-05  5.179e+15  0.8632
1200  6.801e-04  6.636e+16  11.0596
NEGLECTED EFFECTS at the example temperature
electronic weight factor on J: 2
rough Grueneisen parameter: 2.4
rough volume expansivity: 6.0e-05 K^-1
volume strain: 0.0675; factor on J: 0.785
hbar omega/kT: 0.1354; quantum factor on J: 1.00229
weight x expansion x quantum factor: 1.573
solid volume term p v/kT: 9.12e-11
vapour degeneracy n lambda^3: 6.24e-16
rough dimer: 0.25 nm, 1.7 eV, 120 N/m
dimer/atom density ratio: 4.38e-04
rough collision diameter: 0.4 nm
free path, order of magnitude: 18.2 cm
evaporative cooling (weight 2): 0.0616 W/cm^2
rough heat conductivity: 4.0 W/(cm K)
temperature gradient from evaporation alone: 0.0154 K/cm
factor on J if phi is 0.05 eV lower: 1.622
all tests passed
```
